# Energy released when two like tilt boundaries merge

## Problem

A metal line contains two parallel symmetric tilt boundaries of equal area. Crossing either one turns the crystal by the same small angle \(\theta\), about the same axis and in the same sense. Each has the Read-Shockley energy per area

\[
\gamma(\theta)=E_0\,\theta\,(A-\ln\theta),
\]

with \(\theta\) in radians. The constants \(E_0\) (an energy per area) and \(A\) (a pure number) depend on the metal and the type of boundary, but not on \(\theta\). The boundaries start far apart and merge into one. How much energy is saved per unit area of the merged boundary?

## A tempting solution

A low-angle tilt boundary is a wall of parallel edge dislocations with Burgers vector \(b\) normal to the wall. Their spacing is \(D=b/\theta\), so each boundary has \(\theta/b\) dislocations per unit height. The merged boundary turns the crystal by \(2\theta\) and has \(2\theta/b\) per unit height. No dislocation has been lost.

Let each dislocation cost an energy \(w\) per unit length. The energy per area is then \(2w\theta/b\) both before and after, so merging saves nothing.

## Where it fails

The count is right. The fault is the assumption that \(w\) stays the same. Dividing the boundary energy by the number of dislocations per height gives

\[
w(\theta)=\frac{\gamma(\theta)}{\theta/b}=E_0\,b\,(A-\ln\theta),
\]

which falls as \(\theta\) grows. In a wall, the stress fields of the dislocations cancel at distances beyond about one spacing. A closer spacing confines each field to a smaller region and makes each dislocation cheaper. Merging halves the spacing, so \(w\) must change.

## Correct solution

The two rotations add, so the merged angle is \(2\theta\). The energies per area before and after are

\[
\gamma_{\text{before}}=2E_0\theta(A-\ln\theta),
\]

\[
\gamma_{\text{after}}=E_0(2\theta)\bigl[A-\ln(2\theta)\bigr]
=2E_0\theta(A-\ln\theta-\ln2).
\]

The same \(E_0\) and \(A\) appear in both lines because the metal, the Burgers vector, the cores and the boundary orientation are unchanged. On subtraction the terms in \(A\) and \(\ln\theta\) cancel:

\[
\boxed{\Delta\gamma=\gamma_{\text{before}}-\gamma_{\text{after}}=2E_0\,\theta\ln2 }
\]

This is positive, so energy is released. Per dislocation the release is \(\Delta\gamma/(2\theta/b)=E_0b\ln2\) per unit length, whatever the angle. As a fraction of the initial energy it is

\[
\frac{\Delta\gamma}{2\gamma(\theta)}=\frac{\ln2}{A-\ln\theta},
\]

which tends to zero, though slowly, as \(\theta\to0\).

For unequal angles \(\theta_1,\theta_2\) of the same sign, the same subtraction gives

\[
\Delta\gamma=E_0\left[\theta_1\ln\frac{\theta_1+\theta_2}{\theta_1}+\theta_2\ln\frac{\theta_1+\theta_2}{\theta_2}\right],
\]

again positive. This formula assumes that the merged wall reaches an even spacing. Setting \(\theta_1=\theta_2=\theta\) recovers the boxed result. If the two equal boundaries had opposite signs, the rotations would cancel, the dislocations could annihilate, and the whole \(2\gamma(\theta)\) would be released.

## Where the logarithm comes from

Take isotropic elasticity with shear modulus \(G\) and Poisson ratio \(\nu\). Let \(x\) run along the Burgers vector and \(y\) along the wall. An edge dislocation at the origin has the shear stress

\[
\sigma_{xy}=\frac{Gb}{2\pi(1-\nu)}\,\frac{x(x^2-y^2)}{(x^2+y^2)^2}
=2E_0\,x\,\mathrm{Re}\frac{1}{(x+iy)^2},
\qquad E_0=\frac{Gb}{4\pi(1-\nu)}.
\]

That this \(E_0\) is the Read-Shockley constant is shown below. For a wall with dislocations at \(y=nD\), the identity \(\sum_n (z+inD)^{-2}=(\pi/D)^2/\sinh^2(\pi z/D)\) gives

\[
\sigma_{xy}(x,y)=2E_0\,x\left(\frac{\pi}{D}\right)^2\mathrm{Re}\,\frac{1}{\sinh^2[\pi(x+iy)/D]} .
\]

To create the wall, cut each glide plane from a core radius \(r_0\) outwards and slide the faces by \(b\). The stress grows in proportion to the slip, which gives a factor \(\tfrac12\) in the work. With \(u=\pi x/D\) and \(u_0=\pi r_0/D\), the energy per length of one dislocation is

\[
w=\frac b2\int_{r_0}^{\infty}\sigma_{xy}(x,0)\,dx
=E_0b\int_{u_0}^{\infty}\frac{u\,du}{\sinh^2u}.
\]

An antiderivative is \(-u\coth u+\ln\sinh u\), which tends to \(-\ln2\) at large \(u\). Hence

\[
w=E_0b\,[\,u_0\coth u_0-\ln(2\sinh u_0)\,]
= E_0b\left[1-\ln(2u_0)+\frac{u_0^2}{6}+\dots\right].
\]

For \(r_0\ll D\) the last term can be dropped. Dividing by \(D\), and using \(b/D=\theta\) and \(2u_0=2\pi r_0\theta/b\), gives

\[
\gamma=E_0\theta\left[1+\ln\frac{b}{2\pi r_0}-\ln\theta\right],
\qquad A=1+\ln\frac{b}{2\pi r_0}.
\]

The energy inside the core is a constant per dislocation and is absorbed in the choice of \(r_0\). It therefore affects \(A\) but not the saving.

## How like dislocations can attract

Two edge dislocations of the same sign on the same glide plane repel, which seems to forbid merging. The stress formula shows the way out: its sign reverses where \(|y|>|x|\). A dislocation approaching a wall midway between two of its members is drawn in by those lying steeply above and below it.

The sum over the wall settles the balance. At \(y=D/2\), \(\sinh(u+i\pi/2)=i\cosh u\), so

\[
\sigma_{xy}(x,D/2)=-2E_0\,x\left(\frac{\pi}{D}\right)^2\frac{1}{\cosh^2u}.
\]

The glide force per length on a dislocation of the second wall is \(b\sigma_{xy}\). It is negative for \(x>0\), so it points towards the first wall at every distance. The energy released per length, from far away to contact, is

\[
-b\int_0^\infty\sigma_{xy}\,dx
=2E_0b\int_0^\infty\frac{u\,du}{\cosh^2u}
=2E_0b\,\bigl[u\tanh u-\ln\cosh u\bigr]_0^\infty=2E_0b\ln2 .
\]

At the upper limit \(\ln\cosh u\to u-\ln2\), which leaves \(\ln2\). The second wall has one dislocation per height \(D\), so division by \(D\) gives \(2E_0\theta\ln2\), in agreement with the subtraction.

**Range.** Stopping the approach at separation \(x\) releases

\[
2E_0\theta\,R(u),\qquad R(u)=\int_u^\infty\frac{t\,dt}{\cosh^2t}=\ln2+\ln\cosh u-u\tanh u .
\]

At \(x=D\) this is 2.0% of the total, so 98% is still to come. The line of the numerical output that calls the 2.0% "still to be gained" is mislabelled: it is the share already released. Boundaries many spacings apart therefore feel almost no elastic pull, and something else must bring them together.

**Offset.** Suppose the rows meet at a general offset \(y\), with \(\varphi=\pi y/D\) and \(0<y<D\). The antiderivative is now \(-u\coth(u+i\varphi)+\ln\sinh(u+i\varphi)\). Its real part is \(-\ln2\) at infinity and \(\ln\sin\varphi\) at \(u=0\). Glide to contact then releases

\[
2E_0\theta\,\ln\!\left(2\sin\frac{\pi y}{D}\right)
\]

per area. This is largest at \(y=D/2\), zero at \(y=D/6\), and negative for closer rows, where glide to contact costs energy. Rows closer than \(D/4\) already repel at long range, so between \(D/6\) and \(D/4\) the walls must cross an energy barrier before the net release is gained. At any offset other than \(D/2\), the full saving requires climb, the motion of dislocations out of their glide planes by diffusion of vacancies, to bring the rows to even spacing.

## Worked example: an aluminium line

Consider a line 300 nm wide and 400 nm high, with free surfaces. Two 2° boundaries span its cross-section and merge into one of 4°. The inputs, chosen for this example near the values for aluminium and not meant as measured data, are \(G=26\) GPa, \(\nu=0.35\) and \(b=0.286\) nm. Then

\[
E_0=\frac{(26\times10^9)(0.286\times10^{-9})}{4\pi(0.65)}\ \text{J/m}^2=0.910\ \text{J/m}^2 .
\]

The constant \(A\) follows from the angle \(\theta_p\) at which the Read-Shockley curve peaks. Setting \(d\gamma/d\theta=E_0(A-\ln\theta-1)=0\) gives \(A=1+\ln\theta_p\). A rough peak angle of 20° gives \(A=-0.0525\), and the corresponding core radius is \(r_0=b/(2\pi\theta_p)=0.130\) nm.

With \(\theta=0.03491\), the spacing falls from \(D=0.286/0.03491=8.19\) nm to 4.10 nm. The two boundaries together have 0.2099 J/m² and the merged one has 0.1658 J/m². The difference agrees with the formula:

\[
\Delta\gamma=2(0.9104)(0.03491)(0.6931)\ \text{J/m}^2=0.0441\ \text{J/m}^2,
\]

or 0.275 eV/nm². The inputs justify about two figures, so the result is 0.044 J/m², or 21% of the initial boundary energy. Over the section of \(1.2\times10^5\) nm² it amounts to about 33 keV.

Direct numerical sums over the dislocations, for the same parameters, give 0.0440 J/m² by two routes: the difference of separately computed wall energies, and the work of gliding one wall onto the other at \(y=D/2\).

## What the model leaves out

The percentages below are relative to the saving of 0.0441 J/m².

**Finite core.** Keeping the term \(u_0^2/6\), and noting that \(u_0\) doubles on merging, replaces \(\ln2\) by \(\ln2+u_0^2/6-4u_0^2/6=\ln2-u_0^2/2\). The numerical wall sums give a change of −0.18%. The coefficient depends on how the core is defined: excluding a disc of radius \(r_0\) from the elastic energy, instead of starting the cut at \(r_0\), gives −0.22%. Only the order of size, about −0.2%, is meaningful.

**Splitting into partials.** In aluminium an edge dislocation can split into two partials joined by a stacking fault. Each has an edge part \(b/2\), and their screw parts are \(\pm b/(2\sqrt3)\). The edge parts repel and the screw parts attract. Balancing the net force against the fault energy \(\gamma_{sf}\) gives the width

\[
d=\frac{Gb^2}{2\pi\gamma_{sf}}\left[\frac{1}{4(1-\nu)}-\frac1{12}\right]=0.68\ \text{nm}
\]

for a rough \(\gamma_{sf}=0.15\) J/m². Hold \(d\) fixed during merging and write \(u_d=\pi d/D\). Half of the edge-edge pairings end at \(x=0\) and half at \(x=d\), so the edge parts replace \(\ln2\) by \(\tfrac12[\ln2+R(u_d)]\).

For the screw parts, a like pair at distance \(r\) has energy \(-(Gb_s^2/2\pi)\ln r\), with \(b_s^2=b^2/12\). Moving a pairing from \(x=0\) to \(x=d\) changes the summed logarithm by \(\ln\cosh u_d\). The two unlike pairings therefore cost \(2(Gb_s^2/2\pi)\ln\cosh u_d\). In units of \(2E_0b\) this subtracts \(\tfrac{1-\nu}{6}\ln\cosh u_d\). Together the two effects change the saving by −2.9% at fixed \(d\). If \(d\) is allowed to adjust to the wall spacing, the change is about −2.5%.

**Elastic anisotropy.** In a cubic crystal the line-energy factor \(G/(1-\nu)\) is replaced by one computed from the cubic constants. With inputs again chosen near those of aluminium, \(C_{11}=108\), \(C_{12}=61\) and \(C_{44}=28.5\) GPa, and an edge dislocation with \(b\) along \([1\bar10]\) on a (111) glide plane, it is 40.4 GPa instead of 40.0 GPa. The saving changes by +0.9%. This is within the rounding of \(G\) and \(\nu\), so neither its size nor its sign can be credited to anisotropy; it shows only that the effect is small here.

**Ends of the walls.** The cancellation of stress was derived for an infinite wall. If the top and bottom of the line are free surfaces, it is incomplete only over a depth of about \(D\) at each. These layers make up \(2D/H=2(8.19)/400=4.1\%\) of the height \(H\), a cautious estimate of the size of the error. The dislocation lines also end on the free side faces, where layers of similar depth make up \(2(8.19)/300=5.5\%\) of the width. A wall ending inside a larger solid is a different case, because no free surface relaxes its long-range stress. For walls of the present height in an unbounded solid, gliding from a separation \(H\) to contact would cost tens of times the saving found above. Seen along the glide direction from a distance well beyond its height, all its dislocations have \(|y|<|x|\), and a like wall is repelled.

**The real line.** Widths and heights of a few hundred nanometres are plausible for aluminium wiring. Such wiring, however, is bonded to a substrate and usually covered, so its surfaces are not free. The surroundings then resist the change of shape that moving tilt boundaries produce, and the elastic cost can outweigh the saving. The result above applies to a line free to bend. Two parallel, pure tilt boundaries of 2° are an idealisation, closer to sub-boundaries inside a grain than to the high-angle boundaries between grains, for which this energy law is not meant. A working line is also warmer than the room-temperature modulus assumes. With a rough softening of 0.05% per kelvin, going from 293 K to 373 K changes the saving by −4.0%, to about 0.042 J/m². Solute atoms at the boundaries could alter the core energy, and a different core energy before and after merging would spoil the cancellation of \(A\). That effect is not estimated here.

The angle sets a further limit. At the peak of the curve \(u_0=\pi r_0\theta_p/b=\tfrac12\), so \(r_0\) is about a sixth of \(D\) and the assumption \(r_0\ll D\) is no longer safe. The merged angle, not just the initial one, must stay well below \(\theta_p\). Here 4° against 20° meets that condition.

## Table of computed values

```
Shear modulus (rough, Al): 26 GPa
Poisson ratio (rough, Al): 0.35
Burgers vector (rough, Al): 0.286 nm
Peak angle of energy curve (rough): 20 deg
Tilt angle of each boundary: 2 deg
Tilt angle of each boundary: 0.03491 rad
Tilt angle after merging: 4 deg
Line width: 300 nm
Line height: 400 nm
E0: 0.9104 J/m2
A: -0.0525 (no unit)
Core radius r0: 0.130 nm
Dislocation spacing before: 8.19 nm
Dislocation spacing after: 4.10 nm
Energy of one boundary before: 0.1049 J/m2
Energy of two boundaries before: 0.2099 J/m2
Energy of merged boundary: 0.1658 J/m2
Saving 2 E0 theta ln 2: 0.0441 J/m2
Saving, converted: 0.275 eV/nm2
Saving from two wall sums: 0.0440 J/m2
Saving from glide work: 0.0440 J/m2
Saved fraction: 21.0 %
Saving over line section: 33.0 keV
Share of saving still to be gained at separation D: 2.0 %
Stacking-fault energy (rough): 0.15 J/m2
Width of splitting into partials: 0.68 nm
Change of saving, partials: -2.9 %
Cubic constants C11, C12, C44 (rough): 108, 61, 28.5 GPa
Isotropic line-energy factor: 40.0 GPa
Cubic line-energy factor: 40.4 GPa
Change of saving, anisotropy: 0.9 %
Change of saving, finite core: -0.18 %
Modulus softening (rough): 0.05 %/K
Room temperature: 293 K
Temperature of use: 373 K
Change of saving, softening: -4.0 %
Surface layers 2D/height (order): 4.1 %
```
